# Intraband and interband dc conductivity at constant broadening: when the quantum metric dominates: test program

```python
# RESULT UNDER TEST: with constant half-width Gamma the dc Kubo bubble is
#   sigma = pi e^2/hbar * <int(-f') [ sum_n (dE_n)^2 A_n^2
#                      + sum_{n!=m} (E_n-E_m)^2 g_nm A_n A_m ]>
# A_n: Lorentzian spectral function of band n; dE_n: k-derivative of its energy;
# g_nm: band-resolved quantum metric |<m|dn>|^2; f: Fermi function; <>: k integral.
# For a flat isolated band only the metric term survives.
# Lattice model: energies in meV from the chemical potential, k in units of 1/a.
import numpy as np
from scipy.constants import e, h, hbar, k as k_B, epsilon_0
from scipy.optimize import brentq
from scipy.special import polygamma


def lorentz(x, gamma):
    return gamma / np.pi / (x**2 + gamma**2)


def minus_fprime(x, kT):
    return 1 / (4 * kT * np.cosh(np.clip(x / (2 * kT), -300, 300))**2)


def thermal_grid(kT, gamma):
    """Energies and weights for the integral over -f'."""
    if kT == 0:
        return np.array([0.0]), np.array([1.0])
    step = min(gamma, kT) / 2
    n = int(np.ceil(25 * kT / step))
    x = np.arange(-n, n + 1) * step
    return x, step * minus_fprime(x, kT)


# ---------- generic three-band model: bubble from its definition ----------
rng = np.random.default_rng(4)
hop_vectors = np.array([[1, 0], [0, 1], [1, 1]])
hops = 0.15 * (rng.normal(size=(3, 3, 3)) + 1j * rng.normal(size=(3, 3, 3)))
direction = np.array([np.cos(0.7), np.sin(0.7)])
k_point = np.array([0.9, -0.4])


def generic_h(kvec):
    m = np.diag([-2.0, 0.0, 2.5]).astype(complex)
    for r, t_r in zip(hop_vectors, hops):
        term = t_r * np.exp(1j * (kvec @ r))
        m += term + term.conj().T
    return m


velocity = np.zeros((3, 3), complex)
for r, t_r in zip(hop_vectors, hops):
    term = 1j * (r @ direction) * t_r * np.exp(1j * (k_point @ r))
    velocity += term + term.conj().T
mu = np.linalg.eigvalsh(generic_h(k_point))[1] + 0.1
one = np.eye(3)
h_shift = generic_h(k_point) - mu * one
kT_test, gamma_test = 0.2, 0.3


def resolvent(z):
    return np.linalg.inv(np.asarray(z)[:, None, None] * one - h_shift)


def vgvg(g1, g2):
    return np.einsum('ij,njk,kl,nli->n', velocity, g1, velocity, g2,
                     optimize=True)


def matsubara_bubble(big_omega):
    w = (2 * np.arange(-4000, 4000) + 1) * np.pi * kT_test
    w2 = w + big_omega
    g1 = resolvent(1j * (w + gamma_test * np.sign(w)))
    g2 = resolvent(1j * (w2 + gamma_test * np.sign(w2)))
    return kT_test * vgvg(g1, g2).sum()


def real_axis_bubble(z):
    """Spectral form of the bubble at complex frequency z, Im z >= 0."""
    step = 0.05
    x = np.arange(-60, 15, step)
    fermi = 0.5 * (1 - np.tanh(x / (2 * kT_test)))
    spectral = (resolvent(x - 1j * gamma_test)
                - resolvent(x + 1j * gamma_test)) / (2j * np.pi)
    g_plus = resolvent(x + z + 1j * gamma_test)
    g_minus = resolvent(x - z - 1j * gamma_test)
    return step * np.sum(fermi * (vgvg(spectral, g_plus)
                                  + vgvg(g_minus, spectral)))


omega_m = 4 * np.pi * kT_test
mats = matsubara_bubble(omega_m) - matsubara_bubble(0.0)
real = real_axis_bubble(1j * omega_m) - real_axis_bubble(0.0)
assert abs(mats - real) < 1e-5 * abs(mats)

small_w = 1e-3
sigma_definition = -real_axis_bubble(small_w).imag / small_w

# Band side: slopes and metric from finite differences and overlaps only.
dk = 1e-3
E0, U0 = np.linalg.eigh(generic_h(k_point))
Ep, Up = np.linalg.eigh(generic_h(k_point + dk * direction))
Em, Um = np.linalg.eigh(generic_h(k_point - dk * direction))
slope = (Ep - Em) / (2 * dk)
metric_nm = (abs(U0.conj().T @ Up)**2 + abs(U0.conj().T @ Um)**2) / (2 * dk**2)
np.fill_diagonal(metric_nm, 0)
metric_nm = (metric_nm + metric_nm.T) / 2


def split_generic(gamma):
    x, w = thermal_grid(kT_test, gamma)
    A = lorentz(x[None, :] - (E0 - mu)[:, None], gamma)
    overlap = (A * w) @ A.T
    gaps2 = (E0[:, None] - E0[None, :])**2
    return (np.pi * np.sum(slope**2 * np.diag(overlap)),
            np.pi * np.sum(gaps2 * metric_nm * overlap))


g_intra, g_inter = split_generic(gamma_test)
assert abs(g_intra + g_inter - sigma_definition) < 2e-4 * sigma_definition

gamma_small = 1e-3
s_intra, s_inter = split_generic(gamma_small)
weight = minus_fprime(E0 - mu, kT_test)
assert abs(s_intra / (np.sum(slope**2 * weight) / (2 * gamma_small)) - 1) < 0.01
assert abs(s_inter / (2 * gamma_small * np.sum(metric_nm.sum(1) * weight))
           - 1) < 0.01

# ---------- two-orbital lattice with tunable width and metric ----------
zeta, gap, width, gamma = 2.0, 30.0, 2.0, 1.0
period_nm, temperature, flavours, eps_r = 13.0, 4.0, 4, 10.0
kT = k_B * temperature / e * 1e3


def k_grid(n):
    q = 2 * np.pi * (np.arange(n) + 0.3) / n
    return np.meshgrid(q, q, indexing='ij')


def split(W, gam, temp, n=64, delta=gap):
    """Intraband and interband conductivity per flavour in e^2/h."""
    kx, ky = k_grid(n)
    t = W / 8
    low = -2 * t * (np.cos(kx) + np.cos(ky))
    v2 = (2 * t * np.sin(kx))**2
    g = (zeta * np.sin(kx))**2 / 4
    intra = inter = 0.0
    for x, w in zip(*thermal_grid(temp, gam)):
        a1, a2 = lorentz(x - low, gam), lorentz(x - low - delta, gam)
        intra += w * np.pi * np.mean(v2 * (a1**2 + a2**2))
        inter += w * 2 * np.pi * delta**2 * np.mean(g * a1 * a2)
    return 2 * np.pi * intra, 2 * np.pi * inter


def lattice_h(kx, ky, W, z):
    c = np.cos(kx) + np.cos(ky)
    m = np.empty(kx.shape + (2, 2))
    base = -W / 4 * c + gap / 2
    m[..., 0, 0] = base + gap / 2 * np.cos(z * c)
    m[..., 1, 1] = base - gap / 2 * np.cos(z * c)
    m[..., 0, 1] = m[..., 1, 0] = gap / 2 * np.sin(z * c)
    return m


def matrix_parts(x, self_energy, W, z, n=32):
    kx, ky = k_grid(n)
    d = 1e-4
    dh = (lattice_h(kx + d, ky, W, z) - lattice_h(kx - d, ky, W, z)) / (2 * d)
    gr = np.linalg.inv(np.diag(x - self_energy) - lattice_h(kx, ky, W, z))
    return dh, gr, np.conj(np.swapaxes(gr, -1, -2))


def trace_sigma(x, self_energy, W, z=zeta):
    """Full bubble at one energy from matrix inversion, e^2/h per flavour."""
    dh, gr, ga = matrix_parts(x, self_energy, W, z)
    va = dh @ ((ga - gr) / (2j * np.pi))
    return 2 * np.pi**2 * np.mean(np.trace(va @ va, axis1=-2, axis2=-1).real)


def constant(gam):
    return np.array([-1j * gam, -1j * gam])


# Mean metric of the lower band from eigenvector overlaps.
kx, ky = k_grid(32)
low0 = np.linalg.eigh(lattice_h(kx, ky, width, zeta))[1][..., 0]
low1 = np.linalg.eigh(lattice_h(kx + dk, ky, width, zeta))[1][..., 0]
mean_metric = np.mean(1 - np.sum(low0 * low1, axis=-1)**2) / dk**2
assert abs(mean_metric / (zeta**2 / 8) - 1) < 1e-4

# Flat band: plateau, its gap correction, and the zero-metric case.
for gam in (0.1, 1.0, 10.0):
    plateau = zeta**2 / 2 * gap**2 / (gap**2 + gam**2)
    assert abs(trace_sigma(0.0, constant(gam), 0.0) / plateau - 1) < 1e-5
assert abs(trace_sigma(0.0, constant(1.0), 0.0, 0.0)) < 1e-10
thermal_factor = gamma / (2 * np.pi * kT) * float(
    polygamma(1, 0.5 + gamma / (2 * np.pi * kT)))
flat_T = split(0.0, gamma, kT)[1]
assert abs(flat_T / (zeta**2 / 2 * thermal_factor) - 1) < 5e-3

# Ratio of the two parts in the narrow- and wide-broadening limits.
a, b = split(20.0, 0.05, 0, n=1000, delta=2000.0)
assert abs(b / a / (0.05**2 * zeta**2 / (4 * 2.5**2)) - 1) < 0.03
a, b = split(0.01, 1.0, 0, delta=2000.0)
assert abs(b / a / (zeta**2 / (8 * 0.00125**2)) - 1) < 2e-3

# Example: split against the full trace.
intra, inter = split(width, gamma, kT)
xs, ws = thermal_grid(kT, gamma)
total_trace = sum(w * trace_sigma(x, constant(gamma), width)
                  for x, w in zip(xs, ws))
assert abs(total_trace / (intra + inter) - 1) < 1e-5

# Ladder vertex for uncorrelated on-site disorder.
dh, gr, ga = matrix_parts(0.0, constant(gamma), width, zeta)
vertex = np.diagonal(gr @ dh @ ga, axis1=-2, axis2=-1)
assert np.max(abs(vertex.mean((0, 1)))) < 1e-6 * np.mean(abs(vertex))

# Self-consistent Born broadening from on-site disorder, same strength at mu.
variance = 2 * gamma / -np.mean(np.trace(gr, axis1=-2, axis2=-1)).imag
keep = abs(xs) < 12 * kT
xb, wb = xs[keep], ws[keep]
hm = lattice_h(kx, ky, width, zeta).reshape(-1, 2, 2)
h11, h22, h12 = hm[:, 0, 0], hm[:, 1, 1], hm[:, 0, 1]
born = np.full((len(xb), 2), -1j * gamma)
for _ in range(250):
    p = (xb - born[:, 0])[:, None] - h11
    q = (xb - born[:, 1])[:, None] - h22
    det = p * q - h12**2
    new = variance * np.stack([(q / det).mean(1), (p / det).mean(1)], axis=1)
    change = abs(new - born).max(1)
    born = (born + new) / 2
assert np.max(change * wb) < 1e-3 * gamma
born_sigma = sum(w * trace_sigma(x, s, width) for x, w, s in zip(xb, wb, born))
born_mu = -born[np.argmin(abs(xb))].imag

# Boltzmann value and the crossover broadening.
kx, ky = k_grid(64)
band = -width / 4 * (np.cos(kx) + np.cos(ky))
v2 = (width / 4 * np.sin(kx))**2
boltzmann = 2 * np.pi * np.mean(v2 * minus_fprime(band, kT)) / (2 * gamma)


def log_ratio(gam):
    i, j = split(width, gam, kT)
    return np.log(j / i)


crossover = brentq(log_ratio, 0.05, 2.0, xtol=1e-4)
to_uS = e**2 / h * 1e6
mfp = np.sqrt(np.mean(v2)) / (2 * gamma) * period_nm
metric_length = np.sqrt(mean_metric) * period_nm
coulomb = e / (4 * np.pi * epsilon_0 * eps_r * period_nm * 1e-9) * 1e3
field = gamma * 1e-3 / (period_nm * 1e-7) / 1e3

print("GENERIC THREE-BAND TEST (dimensionless)")
print(f"bubble from definition        {sigma_definition:.6f}")
print(f"intraband + interband         {g_intra:.6f} + {g_inter:.6f}")
print("EXAMPLE INPUTS")
print(f"period {period_nm:.1f} nm, bandwidth {width:.1f} meV, gap {gap:.1f} meV")
print(f"Gamma {gamma:.2f} meV, temperature {temperature:.1f} K, kT {kT:.4f} meV")
print(f"zeta {zeta:.1f}, flavours {flavours}, relative permittivity {eps_r:.0f}")
print(f"lifetime hbar/(2 Gamma)       {hbar/(2*gamma*1e-3*e)*1e12:.4f} ps")
print("LENGTHS")
print(f"rms mean free path            {mfp:.3f} nm")
print(f"rms metric length             {metric_length:.3f} nm")
print("CONDUCTIVITY, ALL FLAVOURS")
for name, val in (("intraband", intra), ("interband", inter),
                  ("total", intra + inter), ("Boltzmann", boltzmann)):
    print(f"{name:10s} {flavours*val:8.4f} e^2/h = {flavours*val*to_uS:8.2f} uS")
print(f"interband/intraband           {inter/intra:.3f}")
print(f"flat band, T=0, large gap     {flavours*zeta**2/2:.4f} e^2/h")
print(f"flat-band thermal factor      {thermal_factor:.4f}")
print(f"flat band at temperature      {flavours*flat_T:.4f} e^2/h")
print("BANDWIDTH SCAN: W (meV), intraband, interband (e^2/h, all flavours)")
for W in (0.0, 1.0, 2.0, 5.0, 10.0, 20.0):
    i, j = split(W, gamma, kT)
    print(f"{W:5.1f} {flavours*i:9.4f} {flavours*j:9.4f}")
print("GAMMA SCAN: Gamma (meV), intraband, interband (e^2/h, all flavours)")
for gam in (0.1, 0.3, 1.0, 3.0):
    i, j = split(width, gam, kT)
    print(f"{gam:5.1f} {flavours*i:9.4f} {flavours*j:9.4f}")
print(f"crossover Gamma               {crossover:.4f} meV")
print(f"estimate, Gamma << W          {width/4/zeta:.4f} meV")
print(f"estimate, Gamma >> W, T=0     {width/4/zeta*np.sqrt(2):.4f} meV")
print("NEGLECTED EFFECTS")
print(f"on-site disorder rms          {np.sqrt(variance):.3f} meV")
print(f"Born half-widths at mu        {born_mu[0]:.3f}, {born_mu[1]:.3f} meV")
print(f"total with Born broadening    {flavours*born_sigma:.4f} e^2/h")
print(f"change from constant Gamma    {100*(born_sigma/(intra+inter)-1):.1f} %")
print(f"Coulomb energy at one period  {coulomb:.2f} meV")
print(f"localization per length decade {flavours*np.log(10)/np.pi:.3f} e^2/h")
print(f"field scale Gamma/(e a)       {field:.3f} kV/cm")
print("checks complete")
```

It prints:

```
GENERIC THREE-BAND TEST (dimensionless)
bubble from definition        0.165046
intraband + interband         0.139562 + 0.025485
EXAMPLE INPUTS
period 13.0 nm, bandwidth 2.0 meV, gap 30.0 meV
Gamma 1.00 meV, temperature 4.0 K, kT 0.3447 meV
zeta 2.0, flavours 4, relative permittivity 10
lifetime hbar/(2 Gamma)       0.3291 ps
LENGTHS
rms mean free path            2.298 nm
rms metric length             9.192 nm
CONDUCTIVITY, ALL FLAVOURS
intraband    0.6046 e^2/h =    23.42 uS
interband    5.9495 e^2/h =   230.49 uS
total        6.5542 e^2/h =   253.91 uS
Boltzmann    0.8505 e^2/h =    32.95 uS
interband/intraband           9.840
flat band, T=0, large gap     8.0000 e^2/h
flat-band thermal factor      0.8043
flat band at temperature      6.4325 e^2/h
BANDWIDTH SCAN: W (meV), intraband, interband (e^2/h, all flavours)
  0.0    0.0000    6.4325
  1.0    0.1659    6.2989
  2.0    0.6046    5.9495
  5.0    2.5420    4.5689
 10.0    5.9138    3.0328
 20.0   12.4440    1.7693
GAMMA SCAN: Gamma (meV), intraband, interband (e^2/h, all flavours)
  0.1    8.4363    1.2245
  0.3    2.6766    3.0287
  1.0    0.6046    5.9495
  3.0    0.1000    7.5066
crossover Gamma               0.2804 meV
estimate, Gamma << W          0.2500 meV
estimate, Gamma >> W, T=0     0.3536 meV
NEGLECTED EFFECTS
on-site disorder rms          1.547 meV
Born half-widths at mu        0.834, 1.114 meV
total with Born broadening    6.8389 e^2/h
change from constant Gamma    4.3 %
Coulomb energy at one period  11.08 meV
localization per length decade 2.932 e^2/h
field scale Gamma/(e a)       0.769 kV/cm
checks complete
```
